Optimum retardance and azimuths for a four-position Stokes polarimeter

**The decision**

An electronic-structure program can supply the complex refractive index of germanium, and Fresnel's equations turn it into the ellipsometric angles ψ and Δ. Before a difference from measured angles is read as a fault of the calculated index, the noise of the measurement has to be modelled. That calculation needs a retardance, four retarder azimuths and, if they are to be optimised, a merit function. These settings belong to the instrument model, not to the electronic-structure calculation. They decide how strongly noise in four detector readings is amplified in the Stokes vector.

The instrument is a rotatable ideal retarder followed by a fixed horizontal polariser and a linear detector. The retardance is δ and the fast-axis azimuth is θ, counted from horizontal. For equal, independent noise in the readings and no preferred Stokes component, the best settings are

cos δ = −2/3, δ = 131.81°
θ = ±15.12° and ±51.69°,

or the same azimuths all turned by 90°. Azimuths are understood modulo 180°. Exchanging the fast and slow axes replaces δ by 360° − δ and turns θ by 90° without changing the instrument, so 0 < δ < 180° is taken below.

**From the retarder to the instrument matrix**

The time factor is exp(+iωt), so the slow axis carries exp(−iδ). The Stokes components are

S0 = |Ex|² + |Ey|², S1 = |Ex|² − |Ey|²
S2 + iS3 = 2 Ex Ey*.

Resolving the field along the retarder axes, delaying the slow part and projecting on the horizontal gives A Ex + B Ey, with

A = cos²θ + e^(−iδ) sin²θ
B = sin θ cos θ (1 − e^(−iδ)).

The detected intensity is

I = |A|²|Ex|² + |B|²|Ey|² + 2 Re(A B* Ex Ey*).

Here |B|² = ½(1 − cos δ) sin²2θ and |A|² = 1 − |B|². Multiplying out the cross factor gives

A B* = ½ sin 2θ [(1 − cos δ) cos 2θ − i sin δ].

With |Ex|² = (S0 + S1)/2 and |Ey|² = (S0 − S1)/2, the reading becomes

I = ½ (S0 + x S1 + y S2 + z S3)
x = 1 − (1 − cos δ) sin²2θ
y = (1 − cos δ) sin 2θ cos 2θ
z = sin δ sin 2θ.

The sign of z follows from −i times iS3. The vector s = (x, y, z) has unit length:

x² + y² + z² = 1 + (1 − cos δ) sin²2θ [−2 + (1 − cos δ) + (1 + cos δ)] = 1.

Each retarder position therefore selects a point on the Poincaré sphere. Four readings form I = ½ W S, where row k of W is (1, s_k), and S = 2 W⁻¹ I.

One choice fails at once. At θ = 0° and at θ = 90°, sin 2θ = 0 and both rows are (1, 1, 0, 0). The evenly spaced azimuths 0°, 45°, 90° and 135° thus make W singular for every retardance.

**What the condition number guarantees**

With 2-norms, ‖ΔS‖ ≤ 2‖W⁻¹‖‖ΔI‖ and ‖I‖ ≤ ½‖W‖‖S‖. Multiplying these inequalities gives

‖ΔS‖/‖S‖ ≤ κ ‖ΔI‖/‖I‖, κ = ‖W‖‖W⁻¹‖.

This is a worst-case bound on the relative error, not the expected error.

Let M = WᵀW, with eigenvalues from λmin to λmax, so that κ² = λmax/λmin. The first diagonal element of M is 4, and its trace is 8 because each of the four rows has squared length 2. The largest eigenvalue is at least any diagonal element, so λmax ≥ 4. The smallest is at most the mean of the other three, so λmin ≤ (8 − λmax)/3. Hence

κ² ≥ 3λmax/(8 − λmax) ≥ 3,

since the middle expression increases with λmax. Equality requires the eigenvalues 4, 4/3, 4/3, 4/3, with the first coordinate direction as the eigenvector of 4. In terms of the points,

Σ s_k = 0, Σ s_k s_kᵀ = (4/3) 1.

Then M = diag(4, 4/3, 4/3, 4/3). Since W is square, W M⁻¹ Wᵀ = 1, or ¼ + ¾ s_i·s_j = δ_ij, where δ_ij is the Kronecker symbol. Different points obey s_i·s_j = −1/3: they are the corners of a regular tetrahedron. It remains to find whether a rotating retarder can reach such corners.

**The retardance follows first**

From the formulas for x and z,

z² = (1 − cos²δ) sin²2θ = (1 + cos δ)(1 − x).

Summing over the four positions and using Σx = 0 and Σz² = 4/3 gives

4/3 = 4(1 + cos δ), so cos δ = −2/3.

No symmetry of the azimuths was assumed.

**The azimuths and their uniqueness**

Put φ = 2θ. At this retardance

x = 1/6 + (5/6) cos 2φ
y = (5/6) sin 2φ
z = (√5/3) sin φ.

Let w_k = exp(iφ_k) and P_m = Σ w_k^m. The tetrahedron conditions translate as follows.

• Σx = 0 and Σy = 0 give P2 = −4/5.
• Σy² = 4/3 gives (25/72)(4 − Σcos 4φ) = 4/3, so Σcos 4φ = 4/25. Together with Σy = 0, Σxy = 0 gives Σsin 4φ = 0. Hence P4 = 4/25.
• Σz = 0 makes P1 real; call it t. Σxz = 0 contains Σ(sin 3φ − sin φ), so P3 is real. Σyz = 0 contains Σ(cos φ − cos 3φ), so P3 = t.

The condition on Σx² then holds because the three squares sum to 4. Let e1 to e4 be the elementary symmetric sums of the w_k. Newton's identities give

e1 = t
2e2 = t² + 4/5
3e3 = e2 P1 − e1 P2 + P3 = t³/2 + 11t/5
4e4 = e3 P1 − e2 P2 + e1 P3 − P4 = t⁴/6 + 32t²/15 + 4/25.

The last line shows that e4 is real and positive. As a product of numbers of unit modulus it must equal 1. Unit modulus also gives e3 = e4 Σ(1/w_k) = e4 e1* = t. The third identity becomes

t³/6 + 11t/15 = t,

so t = 0 or t² = 8/5. For t = 0 the fourth identity gives e4 = 1/25, a contradiction. For t² = 8/5 it gives e4 = 1, as required, and e2 = 6/5. The w_k are therefore the roots of

w⁴ − t w³ + (6/5) w² − t w + 1 = 0.

Division by w² and the substitution v = w + 1/w = 2 cos 2θ, with w² + 1/w² = v² − 2, lead to

v² − t v − 4/5 = 0
v = [t ± √(t² + 16/5)]/2.

With t = +√(8/5),

cos 2θ1 = (1 + √3)/√10, θ1 = 15.12°
cos 2θ2 = (1 − √3)/√10, θ2 = 51.69°.

Each v belongs to a conjugate pair w, w*, hence to both signs of θ. The negative t reverses every w and turns every azimuth by 90°. The pairing of signs is thus a result, and these two sets are the only optima in the chosen range of δ.

**Which merit function to minimise**

At the optimum three eigenvalues of M coincide, and κ has a cusp there. A search that relies on gradients is better served by

F = tr M⁻¹.

If the readings have independent noise of equal standard deviation σ, the covariance of S is 4σ²M⁻¹, so the summed variance of the four Stokes components is 4σ²F.

F has the same minimisers as κ. Write b = Σs_k and B = Σs_k s_kᵀ, with tr B = 4. For invertible W, block inversion gives the two diagonal blocks of M⁻¹ as

1/(4 − bᵀB⁻¹b) ≥ 1/4
(B − bbᵀ/4)⁻¹ ≥ B⁻¹,

the second in the sense of quadratic forms. The inequality between harmonic and arithmetic means gives tr B⁻¹ ≥ 9/tr B = 9/4. Hence F ≥ 5/2, with equality only for b = 0 and B = (4/3)1, the tetrahedron again.

For the gradient let A now denote W⁻¹. Then F = tr(AᵀA) and dA = −A dW A, so

dF = −2 tr(A Aᵀ A dW)
∂F/∂W = −2 (A Aᵀ A)ᵀ.

The chain rule needs the derivatives of a row:

∂(x, y, z)/∂θ = (−4(1 − cos δ) sin 2θ cos 2θ, 2(1 − cos δ) cos 4θ, 2 sin δ cos 2θ)
∂(x, y, z)/∂δ = (−sin δ sin²2θ, sin δ sin 2θ cos 2θ, cos δ sin 2θ).

The algorithm has four steps.

1. Draw δ and four azimuths at random.
2. Minimise log F with the quasi-Newton method BFGS. The logarithm leaves the minimisers unchanged and tames the steep rise near singular designs.
3. Fold the result into 0 < δ < 180° and azimuths modulo 180°.
4. Repeat from other starts, keep the lowest F, and compare it with 5/2.

Of 60 starts, 28 ended in the first azimuth set and 32 in the turned one. This does not prove that no inferior local minimum exists, but the bound certifies each end point. A run started at δ = 90° with azimuths ±20° and ±60° went from κ = 7.00 to 1.84 in 10 iterations and to 1.732 in 18.

**How precisely the settings must be met**

Keep the azimuths at the optimum and change δ by a small ε in radians. The azimuths remain paired, so Σxy and Σxz stay zero. The remaining off-diagonal element is Σyz = (1 − cos δ) sin δ Σ sin²2θ cos 2θ. Its last sum does not depend on δ and is zero at the optimum, so B stays diagonal. Since sin²2θ = (3/5)(1 − x) at the optimum,

d(Σx²)/dδ = −2 sin δ Σ x sin²2θ = (6/5) sin δ Σx² = (8/5) sin δ
d(Σz²)/dδ = 2 sin δ cos δ Σ sin²2θ = −(16/5) sin δ.

Here Σ sin²2θ = 12/5. The sum of squares is fixed, so Σy² changes at the rate +(8/5) sin δ. The vector b is of order ε and alters the eigenvalues of M only at order ε². To first order λmax = 4, while λmin falls by (16/5) sin δ ε for positive ε and by (8/5) sin δ |ε| for negative ε. Therefore

κ ≈ √3 [1 + (6/5) sin δ ε], ε > 0
κ ≈ √3 [1 + (3/5) sin δ |ε|], ε < 0.

With sin δ = √5/3, the first line predicts an excess of 0.0027 for +0.1°, as computed. Doubling the error doubles the excess of κ but quadruples that of F, from 1.28 × 10⁻⁵ to 5.13 × 10⁻⁵. The Hessian of F in all five angles has a smallest eigenvalue of 1.6 rad⁻², so the minimum is isolated.

The rounded design, 132° with ±15° and ±52°, has κ = 1.754, a little over 1 % above √3. A much larger departure is a quarter-wave plate. With δ held at 90° and the azimuths optimised for F, the lowest value found was F = 5.15, with κ = 3.34. The summed Stokes variance is then 5.15/2.50 = 2.06 times the optimum at equal reading noise. The loss is uneven: the noise of S1 and S2 rises from 1.73σ to 2.81σ and 2.94σ, while that of S3 falls to 1.30σ. If S3 alone matters, the tetrahedral design is the wrong target.

A plate made for 633 nm leaves the optimum at other wavelengths. Take a zero-order plate, whose total retardance at 633 nm is 131.8° without added whole waves. If this retardance scales as 1/λ, with the dispersion of birefringence ignored, and the azimuths stay fixed, κ is 2.76 at 550 nm and 2.21 at 750 nm. In a multiple-order plate the added whole waves scale too, so δ changes much faster with wavelength and these values do not apply. Entering the true δ in W removes the bias but not this noise penalty.

**Inversion and noise at the optimum**

Because M is diagonal, W⁻¹ = M⁻¹Wᵀ, and the inversion is explicit:

S0 = ½ Σ I_k
(S1, S2, S3) = (3/2) Σ I_k s_k.

For constant noise, 4σ²M⁻¹ gives a standard deviation σ for S0 and √3σ for each other component, without correlation. For light incident on the sample at +45° and a non-depolarising sample, with tan ψ e^(iΔ) = rp/rs and p along x,

S1 = −P cos 2ψ, S2 = P sin 2ψ cos Δ, S3 = P sin 2ψ sin Δ,

where P is the reflected intensity. These are spherical coordinates of radius P. A small displacement along the polar direction is 2P dψ, and one along the azimuthal direction is P sin 2ψ dΔ. Since the noise is equal in all directions,

σ_ψ = √3σ/(2P)
σ_Δ = √3σ/(P sin 2ψ).

The second expression diverges as sin 2ψ tends to zero, where one reflected component vanishes and Δ loses its meaning.

Shot noise is a different case, with variance gI_k for some constant g. Since ΣI_k = 2S0, the variance of S0 is gS0/2, and the summed variance of the other three components is (9/4)gΣI_k = (9/2)gS0. Both are independent of polarisation at fixed S0. S1 always takes one third of the second sum, because x² = 1/3 at all four points, but the division of the rest between S2 and S3 depends on the polarisation.

**A germanium surface at 633 nm**

Take bare germanium with the rough index 5.5 − 0.7i, 70° incidence, an incident signal of 10 V and reading noise of 1 mV. In the order −51.69°, −15.12°, 15.12°, 51.69°, the model readings without noise are 2.4979, 2.1665, 0.2980 and 3.8726 V. Their sum is 8.835 V, so S0 = 4.418 V. The first and last points have x = −0.57735 and the middle two +0.57735, hence

S1 = 1.5 × 0.57735 × (−2.4979 + 2.1665 + 0.2980 − 3.8726) V = −3.383 V.

The same sums with y and z give S2 = −2.806 V and S3 = 0.443 V. Then

tan 2ψ = √(2.806² + 0.443²)/3.383 = 0.840, ψ = 20.01°
tan Δ = 0.443/(−2.806), Δ = 171.0°,

with Δ in the second quadrant. The noise is

σ_ψ = 1.732 × 0.001/(2 × 4.418) rad = 0.011°
σ_Δ = 1.732 × 0.001/(4.418 × sin 40.03°) rad = 0.035°.

Simulated noisy readings give the same values to these digits.

These are precisions, not accuracies. Among the effects tried here, a surface film causes the largest change: an oxide of assumed thickness 2 nm and index 1.6 moves Δ by −4.4°, over a hundred times its noise. The following effects also use rough assumed sizes. A common azimuth offset of 0.1° moves ψ by −0.19°, and an incidence-angle error of 0.05° moves it by −0.07°. Interference inside a retarder with 0.25 % surface reflectance moves Δ by up to 0.28°. Warming the retarder by 10 K, with a relative retardance change of −10⁻⁴ per kelvin, moves Δ by −0.03°, comparable with the noise. Shot noise, at 1 MΩ and 100 Hz bandwidth, is about 0.01 mV, far below the assumed 1 mV. Constant noise is then a fair model only if the source is steady as well. The four readings are taken one after another, and a source fluctuation of 0.1 % between them would change the largest reading by about 4 mV.

**Guidance**

For equal, independent reading noise and no preferred Stokes component, set δ to 131.8° and use either azimuth set. Minimise F and report κ alongside it. If the retardance is imposed by an available plate, optimise the azimuths at that value and enter the calibrated δ in W. If one angle or one Stokes component is the target, minimise its own variance instead. In the germanium example, the surface film and the azimuth zero deserve attention before any further reduction of the reading noise. The numerical output below lists the remaining values.

Computed results

```
Optimum retardance (deg): 131.8103
Optimum azimuths theta1, theta2 (deg): 15.1185 51.6925
Turned set of azimuths (deg): -74.882 -38.307 38.307 74.882
kappa at optimum: 1.732051; F: 2.500000
Smallest kappa in 20000 random designs: 1.8673
Point s at azimuth -51.693 deg: -0.57735 0.37534 -0.72511
Point s at azimuth -15.118 deg: 0.57735 -0.72511 -0.37534
Point s at azimuth 15.118 deg: 0.57735 0.72511 0.37534
Point s at azimuth 51.693 deg: -0.57735 -0.37534 0.72511
Starts: 60; ended in first set: 28; in turned set: 32
Largest F at end of a start: 2.50000
Traced run, start delta and azimuths (deg): 90 -60 -20 20 60
 iteration 0: delta 90.000 deg, F 12.211270, kappa 7.00296
 iteration 2: delta 93.560 deg, F 4.824047, kappa 3.49607
 iteration 5: delta 104.919 deg, F 3.657867, kappa 2.87797
 iteration 10: delta 130.045 deg, F 2.550031, kappa 1.84258
 iteration 18: delta 131.810 deg, F 2.500000, kappa 1.73205
Traced run, final azimuths (deg): -51.693 -15.118 15.118 51.693
Modulus of rejected quartic roots: 0.4472
Hessian eigenvalues of F (1/rad^2): 1.603 8.311 23.397 28.508 45.580
Excess kappa, F for +0.1 deg retardance: 2.712e-03 1.281e-05
Excess kappa, F for +0.2 deg retardance: 5.438e-03 5.129e-05
Lowest F found at delta 90 deg: 5.1506, its kappa 3.3435
Lowest F found at delta 110 deg: 3.0769, its kappa 2.2406
Lowest F found at delta 120 deg: 2.6658, its kappa 1.9439
Lowest F found at delta 145 deg: 2.7768, its kappa 2.2569
Azimuths of that 90 deg design (deg): -51.845 -14.405 14.405 51.845
kappa of rounded design 132, +-15, +-52 deg: 1.7537
Plate used at 550 nm: delta 151.70 deg, kappa 2.7612
Plate used at 750 nm: delta 111.25 deg, kappa 2.2087
Germanium index n, k (rough): 5.5 0.7; incidence 70 deg
Incident signal 10 V; reading noise 1 mV
Readings in order of azimuth (V): 2.49789 2.16654 0.29800 3.87264
Recovered Stokes vector (V): 4.41754 -3.38268 -2.80636 0.44325
psi, Delta (deg): 20.0136 171.0246
Noise of psi, Delta, formula (deg): 0.01123 0.03493
Noise of psi, Delta, Monte Carlo (deg): 0.01127 0.03489
Stokes noise / reading noise, optimum: 1.000 1.732 1.732 1.732
Stokes noise / reading noise, 90 deg design: 1.530 2.810 2.943 1.305
Neglected effects, change of psi and Delta (deg):
 2 nm oxide of index 1.6: 0.1192 -4.4102
 incidence angle +0.05 deg: -0.0660 -0.0426
 retarder 10 K warmer, -1e-4 per K: 0.0011 -0.0273
 all azimuths +0.1 deg: -0.1930 -0.0751
 retarder interference, R = 0.25 %, largest: 0.0048 0.2828
Shot noise, 1 Mohm and 100 Hz (mV): 0.0111
```
